# Relativistic t matrix of a magnetic atom: orbital moment in model Fe and Ni spheres

## Problem

One muffin-tin sphere of radius $S$ stands in free space. Inside it, a d electron feels a constant potential $V_0$, a constant exchange field $B$ along $z$ and a constant spin-orbit parameter $\xi$. Outside, all three vanish. The electrons are independent and fill the states up to $E_F$ at zero temperature.

| Quantity | Fe sphere | Ni sphere | Source |
|---|---|---|---|
| Spin moment $m_s$ ($\mu_B$ per atom) | 2.13 | 0.57 | compiled values listed by Ekholm, 2018 |
| Radius $S$ (nm) | 0.14 | 0.14 | assumed |
| Fermi energy $E_F$ (eV) | 3.1 | 3.1 | assumed |
| Well depth $-V_0$ (eV) | 35 | 35.5 | assumed |
| Spin-orbit parameter $\xi$ (eV) | 0.06 | 0.10 | assumed |

The field is $B=-I m_s/(2\mu_B)$ with an assumed exchange constant $I=$ 1.0 eV. It is imposed and not iterated to self-consistency.

Find

1. the t-matrix block of the Fe sphere for $l=2$, $\mu=1/2$ at $E_F$;
2. the orbital moment of the d electrons inside each sphere;
3. its component along the original direction in the Fe sphere when the moment is tilted by 60°.

The results belong to these model spheres, since they rest on assumed parameters.

## Solution

### Conventions

$E$ excludes the rest energy, $p$ is a wave number and $m$ is the electron mass. The Hamiltonian is

$$H=c\,\boldsymbol\alpha\cdot\hat{\mathbf p}+\beta mc^2+V(r)+\beta\sigma_zB(r).$$

With $B<0$, the state $\sigma_z=+1$ lies lower. The spin-angular functions $\chi_{\kappa\mu}$ couple $l$ and spin $1/2$, in this order, with Clebsch-Gordan coefficients. Here $\kappa=l$ means $j=l-1/2$, and $\kappa=-l-1$ means $j=l+1/2$. The spherical Bessel and Neumann functions are $j_l$ and $n_l$, and $h_l=j_l+in_l$.

### Radial equations

The field conserves $\mu$ and parity, but not $j$. Write

$$\psi=\frac1r\sum_\kappa\begin{pmatrix}P_\kappa\,\chi_{\kappa\mu}\\ iQ_\kappa\,\chi_{-\kappa\mu}\end{pmatrix},\qquad g_\kappa=\frac{P_\kappa}r,\quad f_\kappa=\frac{Q_\kappa}r.$$

The Clebsch-Gordan coefficients give the elements $G_{\kappa\kappa'}=\langle\chi_{\kappa\mu}|\sigma_z|\chi_{\kappa'\mu}\rangle$:

$$G_{\kappa\kappa}=-\frac{\mu}{\kappa+1/2},\qquad G_{\kappa,-\kappa-1}=-\sqrt{1-\frac{\mu^2}{(l+1/2)^2}} .$$

So in the upper component $\kappa$ couples to $-\kappa-1$, which has the same $l$. In the lower component $\kappa$ couples to $1-\kappa$, which links $l$ to $l\pm2$. This second coupling is neglected. With $\boldsymbol\sigma\cdot\hat{\mathbf p}\,g\chi_{\kappa\mu}=i\hbar\,[g'+(\kappa+1)g/r]\,\chi_{-\kappa\mu}$, the Dirac equation becomes

$$P_\kappa'=-\frac{\kappa}{r}P_\kappa+\frac{1}{\hbar c}\left[E+2mc^2-V+\frac{\mu B}{\kappa-1/2}\right]Q_\kappa,$$

$$Q_\kappa'=\frac{\kappa}{r}Q_\kappa+\frac{1}{\hbar c}\Big[(V-E)P_\kappa+B\sum_{\kappa'}G_{\kappa\kappa'}P_{\kappa'}\Big].$$

For $|\mu|<l+1/2$ two values of $\kappa$ couple, and the block is 2 by 2. For $|\mu|=l+1/2$ the single value $\kappa=-l-1$ remains.

### Matching

Outside the sphere the regular solution is $g=j_l(pr)$, $f=s_\kappa\eta\,j_{\bar l}(pr)$, with $s_\kappa=\mathrm{sign}\,\kappa$, $\bar l=l-s_\kappa$ and

$$p=\frac1\hbar\sqrt{2mE\left(1+\frac{E}{2mc^2}\right)},\qquad \eta=\frac{\hbar cp}{E+2mc^2}.$$

In units $\hbar=2m=1$ this is $p=\sqrt{E(1+E/c^2)}$.

Define $t$ by the outer solution $g_\kappa=j_l a_\kappa-ip\,h_l\,(ta)_\kappa$, and likewise for $f_\kappa$. A single channel then has $t=-e^{i\delta}\sin\delta/p$. Let the columns of $g$ and $f$ hold the two regular inner solutions at $r=S$. Eliminating $a$ gives

$$t=-\frac ip\,X^{j}\,(X^{h})^{-1},\qquad X^{b}_{\kappa\nu}=s_\kappa\eta\,b_{\bar l}(pS)\,g_{\kappa\nu}-b_l(pS)\,f_{\kappa\nu},\quad b=j,h .$$

The Wronskian factor left by the elimination is the same for both $\kappa$, so it cancels.

### Reduction to the model

Drop $B$ in the equation for $P_\kappa'$ and eliminate $Q_\kappa$. With $M=1+(E-V)/(2mc^2)$, the spin-orbit term in the equation for $P_\kappa$ is

$$-\frac{\kappa+1}{2}\,\xi(r)\,P_\kappa,\qquad \xi(r)=\frac{\hbar^2}{2m^2c^2M^2}\,\frac1r\frac{dV}{dr}.$$

Since $\boldsymbol\sigma\cdot\mathbf L\,\chi_{\kappa\mu}=-(\kappa+1)\chi_{\kappa\mu}$, with $\mathbf L$ and $\mathbf S$ in units of $\hbar$, this is $\xi\,\mathbf L\cdot\mathbf S$. The model replaces $\xi(r)$ by a constant inside the sphere, drops the other terms in $dV/dr$ and sets $M=1$. Outside, the same step replaces $p$ by $\sqrt{2mE}/\hbar$, a relative change of 1.5 × 10⁻⁶ at $E_F$.

The inner equation now contains a constant matrix. In the order $\kappa=2,-3$ it is

$$W=\begin{pmatrix}V_0-\tfrac32\xi-\tfrac{2\mu}{5}B & -B\sqrt{1-4\mu^2/25}\\ -B\sqrt{1-4\mu^2/25} & V_0+\xi+\tfrac{2\mu}{5}B\end{pmatrix}.$$

Its eigenvalues are

$$w_\pm=V_0-\frac{\xi}{4}\pm\Delta_\mu,\qquad \Delta_\mu=\sqrt{B^2+\xi\mu B+\tfrac{25}{16}\xi^2}.$$

For $\mu=\pm5/2$ the single value is $w=V_0+\xi\pm B$.

Each eigenvector sees a plain square well. Let $x=pS$ and $y=\sqrt{x^2-w/T_S}$, with $T_S=\hbar^2/(2mS^2)=$ 1.94 eV. In $X^b$ the $\kappa$ terms cancel, which leaves

$$t(w)=-\frac{iS}{x}\frac{D_j}{D_h},\qquad D_b=x\,b_2'(x)\,j_2(y)-y\,b_2(x)\,j_2'(y),$$

where primes on Bessel functions denote derivatives with respect to their arguments. The block is the same function of the matrix $W$:

$$t=\frac{t(w_+)+t(w_-)}2+\frac{t(w_+)-t(w_-)}{2\Delta_\mu}\left(W-V_0+\frac\xi4\right).$$

### Part 1: the block for Fe

The field is $B=$ −1.06 eV, and $x_F=\sqrt{E_F/T_S}=$ 1.26. For $\mu=1/2$, $\Delta_\mu=$ 1.05 eV, and the elements are:

| Element | Real part (pm) | Imaginary part (pm) |
|---|---|---|
| $t_{2,2}$ | 35.6 | −62.4 |
| $t_{2,-3}=t_{-3,2}$ | −1.67 | −41.8 |
| $t_{-3,-3}$ | 36.1 | −51.3 |

The indexes are the values of $\kappa$. The block obeys $\mathrm{Im}\,t=-p\,t^\dagger t$, which expresses flux conservation.

### Occupation from the phase shift

Normalise the radial function per unit energy, so that $P\to\sqrt{2m/(\pi\hbar^2p)}\,\sin(pr-\pi+\delta)$ far outside. Differentiate the radial equation with respect to $w$ and form the Wronskian of $P$ and $\partial P/\partial w$. It is constant outside the sphere, which gives

$$\int_0^S P^2\,dr=-\frac1\pi\frac{\partial\delta}{\partial w}.$$

With $\tan\delta=D_j/D_n$, the occupation of one eigenstate inside the sphere is

$$N(w)=-\frac1\pi\int_0^{E_F}\frac{\partial\delta}{\partial w}\,dE=\int_0^{x_F}\frac{j_2(y)^2-j_1(y)j_3(y)}{\pi\,|D_h|^2}\,dx .$$

The lower limit requires that no d state is bound. At $E=0$ a bound state would join to $g\propto r^{-3}$, which means $j_1(y)=0$. The first positive root is $y=$ 4.49, so binding starts at a depth of 39.2 eV. The deepest eigenvalues are −36.1 eV for Fe and −35.9 eV for Ni, so both spheres satisfy the condition.

### Part 2: the orbital moment

In the upper component $L_z=\mu-\sigma_z/2$. The Hellmann-Feynman theorem gives the spin of each eigenstate:

$$\langle\sigma_z\rangle_\pm=\frac{\partial w_\pm}{\partial B}=\pm\frac{B+\xi\mu/2}{\Delta_\mu}.$$

Summing over the ten states gives

$$\boxed{\langle L_z\rangle=\sum_{\mu,\pm}N(w_\pm)\left[\mu\mp\frac{B+\xi\mu/2}{2\Delta_\mu}\right]}$$

where $\mu=\pm5/2$ contribute one state each, with $L_z=\pm2$. For the Fe sphere:

| $\mu$ | $w-V_0$ (eV) | $\langle L_z\rangle$ of the state | $N(w)$ |
|---|---|---|---|
| $5/2$ | −1.00 | 2 | 0.503 |
| $3/2$, lower | −1.04 | 1.00 | 0.504 |
| $1/2$, lower | −1.07 | 0.00122 | 0.506 |
| $-1/2$, lower | −1.10 | −0.999 | 0.508 |
| $-3/2$, lower | −1.13 | −2.00 | 0.510 |
| $3/2$, upper | 1.01 | 2.00 | 0.277 |
| $1/2$, upper | 1.04 | 0.999 | 0.271 |
| $-1/2$, upper | 1.07 | −0.00115 | 0.265 |
| $-3/2$, upper | 1.10 | −1.00 | 0.259 |
| $-5/2$ | 1.12 | $-2$ | 0.253 |

The orbital moment is $-\mu_B\langle L_z\rangle$ and the spin moment is $-\mu_B\langle\sigma_z\rangle$. Counted positive along $-z$, the moments inside the spheres are:

| Moment ($\mu_B$) | Fe sphere | Ni sphere |
|---|---|---|
| Orbital, full sum | 0.0437 | 0.0116 |
| Orbital, linear in $\xi$ | 0.0439 | 0.0116 |
| Spin, from the same $N(w)$ | 1.21 | 0.217 |

Both orbital moments are parallel to the spin moments. The linear row follows from expanding the trace of $L_zN(W)$ over all ten states:

$$\langle L_z\rangle\approx5\xi\left[N'(V_0+B)-N'(V_0-B)\right],\qquad N'=\frac{dN}{dw}.$$

The factor 5 is $\tfrac12\sum_m m^2$. At this order the spin-flip part of $\mathbf L\cdot\mathbf S$ has no diagonal element and drops out. The linear orbital moment therefore measures how differently the two spin channels respond to a shift of their level.

### Part 3: tilted moment

Let $R$ rotate space and spin together and take $z$ to the new field axis. It commutes with every term of $H$ except the field term, which it turns to the new axis. The free waves transform with the same $R$, so

$$t_{\text{tilted}}=R\,t\,R^{-1}.$$

$R$ mixes the values of $\mu$ within each $j$, so it acts on the t matrix of all $\mu$ together. The orbital moment turns with the axis. At a tilt of $\theta=$ 60° its component along the original direction in the Fe sphere is $\cos\theta$ times the full value, that is 0.0218 $\mu_B$.

### Range of validity

The numbers hold for a single sphere in free space with constant $V_0$, $B$ and $\xi$, without coupling of $l$ to $l\pm2$, and with $M=1$.